# Why does gas flow between parallel plates have a Knudsen minimum?: verification in Python

```python
# Result under test: the normalised pressure-driven flow G(delta) of a gas
# between parallel, diffusely reflecting plates has a minimum (Knudsen minimum).
# Linearised BGK model, lengths in the gap H, speeds in v0 = sqrt(2kT/m):
#   c dpsi/dx + delta*(psi - W) = 1,  W = <psi>,  G = integral of W over the gap,
# psi = 0 for molecules leaving a wall, c = transverse speed,
# delta = p H/(mu v0), < > = average over the distribution of c.
# Mass flow per width = (H^2/v0) * |dp/dz| * G.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf


def maxwell_speeds():
    """Nodes |c| and normalised weights; trapezoidal rule in ln|c|."""
    speeds = np.exp(np.arange(-22.0, 1.9, 0.15))
    weights = speeds * np.exp(-speeds**2)
    return speeds, weights / weights.sum()


def truncated_speeds(cutoff):
    """Maxwellian with all molecules of |c| < cutoff removed."""
    nodes, gauss = np.polynomial.legendre.leggauss(80)
    low, high = np.log(cutoff), np.log(6.0)
    speeds = np.exp(0.5 * (high - low) * nodes + 0.5 * (high + low))
    weights = gauss * speeds * np.exp(-speeds**2)
    return speeds, weights / weights.sum()


MAXWELL = maxwell_speeds()


def source_solution(delta, gas, cells):
    """Galerkin solution for the source q = 1 + delta*W, constant in each cell."""
    speeds, weights = gas
    h = 1.0 / cells
    a = delta * h / speeds
    r = -np.expm1(-a) / a
    column = np.empty(cells)
    column[0] = np.sum(weights * (1 - r)) / delta
    decay = np.exp(-np.outer(np.arange(cells - 1), a))
    column[1:] = 0.5 * decay @ (weights * h / speeds * r**2)
    matrix_column = -delta * column
    matrix_column[0] += 1.0
    return solve_toeplitz(matrix_column, np.ones(cells))


def flow(delta, gas=MAXWELL):
    """G(delta), extrapolated from two cell sizes."""
    coarse, fine = [(source_solution(delta, gas, n).mean() - 1) / delta
                    for n in (200, 400)]
    return (4 * fine - coarse) / 3


def field_integrals(delta, gas=MAXWELL, cells=400):
    """Gap integrals of <odd^2> and var(even), and the wall loss."""
    speeds, weights = gas
    q = source_solution(delta, gas, cells)
    h = 1.0 / cells
    step = np.exp(-delta * h / speeds)
    edge = np.zeros((cells + 1, speeds.size))
    for i in range(cells):
        edge[i + 1] = edge[i] * step + q[i] / delta * (1 - step)
    offsets = h * (0.5 + np.array([-0.5, 0.5]) / np.sqrt(3))
    fade = np.exp(-delta * offsets[:, None] / speeds)
    forward = (edge[:-1, None, :] * fade
               + q[:, None, None] / delta * (1 - fade))
    backward = forward[::-1, ::-1, :]
    even, odd = (forward + backward) / 2, (forward - backward) / 2
    odd_square = np.mean(odd**2 @ weights)
    even_variance = np.mean(even**2 @ weights - (even @ weights)**2)
    wall_loss = 0.5 * np.sum(weights * speeds * edge[-1]**2)
    return odd_square, even_variance, wall_loss


def slope(delta):
    odd_square, even_variance, _ = field_integrals(delta)
    return odd_square - even_variance


def wall_free_time(delta, samples, rng):
    """Monte Carlo mean time to reach a wall; collisions redraw c."""
    x = rng.random(samples)
    total = np.zeros(samples)
    alive = np.arange(samples)
    while alive.size:
        c = rng.normal(0.0, np.sqrt(0.5), alive.size)
        to_wall = np.where(c > 0, 1 - x, x) / np.abs(c)
        to_collision = rng.exponential(1 / delta, alive.size)
        total[alive] += np.minimum(to_wall, to_collision)
        keep = to_collision < to_wall
        x = (x + c * to_collision)[keep]
        alive = alive[keep]
    return total.mean(), total.std() / np.sqrt(samples)


# Flow equals mean wall-free time: deterministic solution against random walks
rng = np.random.default_rng(12345)
for delta in (0.1, 1.0, 10.0):
    mean, error = wall_free_time(delta, 300000, rng)
    G = flow(delta)
    assert abs(mean - G) < 5 * error
    print(f"delta={delta:g}: G={G:.4f}, Monte Carlo={mean:.4f} +- {error:.4f}")

# Rarefied limit; the next correction is close to delta*G^2
for delta in (1e-3, 1e-2):
    G = flow(delta)
    limit = (np.log(1 / delta) + 1.5 * (1 - np.euler_gamma)) / np.sqrt(np.pi)
    if delta < 5e-3:
        assert abs(G - limit - delta * G**2) < delta
    print(f"delta={delta:g}: G={G:.4f}, logarithmic law={limit:.4f}")

# Dense limit: the excess over delta/6 tends to a constant
excess = {d: flow(d) - d / 6 for d in (10.0, 20.0, 40.0)}
assert abs(excess[40.0] - excess[20.0]) < abs(excess[20.0] - excess[10.0])
assert abs(excess[40.0] - excess[20.0]) < 0.05
for d, value in excess.items():
    print(f"delta={d:g}: G - delta/6 = {value:.4f}")

# Lower bound and a single turning point on a wide grid
grid = np.geomspace(0.01, 40, 40)
curve = np.array([flow(d) for d in grid])
assert np.all(curve > grid / 6)
signs = np.sign(np.diff(curve))
assert signs[0] < 0 < signs[-1] and np.count_nonzero(np.diff(signs)) == 1
print(f"turning points for delta from {grid[0]:.2f} to {grid[-1]:.0f}: "
      f"{np.count_nonzero(np.diff(signs))}")

# Minimum by direct search and by the balance of odd part and even spread
found = minimize_scalar(flow, bounds=(0.3, 3), method="bounded",
                        options={"xatol": 1e-5})
delta_min, G_min = found.x, found.fun
delta_balance = brentq(slope, 0.3, 3, xtol=1e-5)
assert abs(delta_min - delta_balance) < 0.01
print(f"minimum by direct search: delta={delta_min:.3f}, G={G_min:.4f}")
print(f"minimum by slope balance: delta={delta_balance:.3f}")

# Slope formula against finite differences; dissipation balance
for delta in (0.1, delta_min, 10.0):
    odd_square, even_variance, wall_loss = field_integrals(delta)
    numeric = (flow(1.01 * delta) - flow(0.99 * delta)) / (0.02 * delta)
    formula = odd_square - even_variance
    assert abs(numeric - formula) < 3e-3 * max(1, abs(numeric))
    collision_loss = delta * (odd_square + even_variance)
    assert abs(collision_loss + wall_loss - flow(delta)) < 5e-3
    assert odd_square > 1 / 6 - 1e-3
    print(f"delta={delta:.3f}: odd part={odd_square:.4f}, "
          f"even spread={even_variance:.4f}, slope={formula:.4f}")
    print(f"   finite-difference slope={numeric:.4f}, "
          f"collision loss={collision_loss:.4f}, wall loss={wall_loss:.4f}")


# Which transverse speeds cause the initial fall (s = delta/|c|)
def fall_density(s):
    return (1 + np.exp(-s) + 2 * np.expm1(-s) / s) / s**2


total_fall = quad(fall_density, 0, 1)[0] + quad(fall_density, 1, np.inf)[0]
assert abs(total_fall - 0.5) < 1e-6
s_half = brentq(lambda s: quad(fall_density, 0, s)[0] - total_fall / 2, 0.1, 20)
share = (quad(fall_density, 0.1, 1)[0] + quad(fall_density, 1, 10)[0]) / total_fall
print(f"integral of fall density={total_fall:.6f}")
print(f"half of the fall comes from |c|/v0 below {1 / s_half:.3f}*delta")
print(f"share from |c|/v0 between 0.1*delta and 10*delta: {share:.3f}")

# Control gas with a single transverse speed: no minimum
single = (np.array([np.sqrt(0.5)]), np.array([1.0]))
for delta in (0.1, 1.0, 4.0):
    G = flow(delta, single)
    assert abs(G - np.sqrt(0.5) - delta / 6) < 1e-4
    print(f"single-speed gas, delta={delta:g}: G={G:.4f}")


# Control gases without grazing molecules: initial slope from inverse moments
def inverse_moments(cutoff):
    norm, first, second = [quad(lambda c: np.exp(-c * c) / c**n, cutoff, 8,
                                epsabs=1e-11, limit=200)[0] for n in (0, 1, 2)]
    return first / norm, second / norm


def initial_slope(cutoff):
    first, second = inverse_moments(cutoff)
    return first**2 / 4 - second / 6


for cutoff in (0.08, 0.2, 0.3):
    gas = truncated_speeds(cutoff)
    numeric = (flow(4e-4, gas) - flow(2e-4, gas)) / 2e-4
    predicted = initial_slope(cutoff)
    assert abs(numeric - predicted) < 0.02
    assert numeric * predicted > 0
    print(f"cutoff |c|/v0={cutoff:g}: initial slope={predicted:.4f}, "
          f"from solver={numeric:.4f}")
threshold = brentq(initial_slope, 0.05, 0.3)
print(f"threshold cutoff |c|/v0={threshold:.4f}, "
      f"fraction of molecules removed={erf(threshold):.4f}")
gas = truncated_speeds(0.3)
assert np.all(np.diff([flow(d, gas) for d in grid]) > 0)
print(f"cutoff 0.3 removes fraction {erf(0.3):.4f}; G at delta=0.01, 1, 10: "
      + ", ".join(f"{flow(d, gas):.4f}" for d in (0.01, 1.0, 10.0)))

# Worked example in Gaussian (cgs) units with round model parameters
mass_u, temperature, viscosity = 40.0, 300.0, 2e-4
gap, length, pressure_drop = 0.01, 10.0, 1.0
boltzmann = const.k * 1e7
mass = mass_u * const.atomic_mass * 1e3
v0 = np.sqrt(2 * boltzmann * temperature / mass)
gradient = pressure_drop / length
print(f"model gas: mass={mass_u:g} u, T={temperature:g} K, mu={viscosity:g} poise")
print(f"channel: H={gap:g} cm, length={length:g} cm, drop={pressure_drop:g} dyn/cm^2")
print(f"v0={v0:.4e} cm/s, gradient={gradient:g} dyn/cm^3")
for delta in (0.05, delta_min, 10.0):
    pressure = delta * viscosity * v0 / gap
    G = flow(delta)
    mass_flow = gap**2 * gradient * G / v0
    assert pressure_drop / pressure < 0.05 and gap / delta < 0.05 * length
    print(f"delta={delta:.3f}: p={pressure:.2f} dyn/cm^2, "
          f"H/delta={gap / delta:.4f} cm, G={G:.4f}")
    print(f"   mass flow per width={mass_flow:.4e} g/(cm s)")
p_min = delta_min * viscosity * v0 / gap
print(f"pressure at the minimum={p_min * 0.1:.2f} Pa")
print("verified")
```

It prints:

```
delta=0.1: G=2.0327, Monte Carlo=2.0251 +- 0.0061
delta=1: G=1.5387, Monte Carlo=1.5386 +- 0.0029
delta=10: G=2.7686, Monte Carlo=2.7638 +- 0.0054
delta=0.001: G=4.2736, logarithmic law=4.2551
delta=0.01: G=3.0496, logarithmic law=2.9560
delta=10: G - delta/6 = 1.1020
delta=20: G - delta/6 = 1.0641
delta=40: G - delta/6 = 1.0410
turning points for delta from 0.01 to 40: 1
minimum by direct search: delta=1.072, G=1.5381
minimum by slope balance: delta=1.072
delta=0.100: odd part=1.3959, even spread=4.9854, slope=-3.5895
   finite-difference slope=-3.5897, collision loss=0.6381, wall loss=1.3946
delta=1.072: odd part=0.2851, even spread=0.2851, slope=-0.0000
   finite-difference slope=-0.0000, collision loss=0.6110, wall loss=0.9270
delta=10.000: odd part=0.1725, even spread=0.0126, slope=0.1599
   finite-difference slope=0.1600, collision loss=1.8516, wall loss=0.9165
integral of fall density=0.500000
half of the fall comes from |c|/v0 below 0.391*delta
share from |c|/v0 between 0.1*delta and 10*delta: 0.787
single-speed gas, delta=0.1: G=0.7238
single-speed gas, delta=1: G=0.8738
single-speed gas, delta=4: G=1.3738
cutoff |c|/v0=0.08: initial slope=-0.3041, from solver=-0.3039
cutoff |c|/v0=0.2: initial slope=0.1179, from solver=0.1179
cutoff |c|/v0=0.3: initial slope=0.1299, from solver=0.1299
threshold cutoff |c|/v0=0.1239, fraction of molecules removed=0.1391
cutoff 0.3 removes fraction 0.3286; G at delta=0.01, 1, 10: 0.8075, 0.9213, 1.9002
model gas: mass=40 u, T=300 K, mu=0.0002 poise
channel: H=0.01 cm, length=10 cm, drop=1 dyn/cm^2
v0=3.5315e+04 cm/s, gradient=0.1 dyn/cm^3
delta=0.050: p=35.32 dyn/cm^2, H/delta=0.2000 cm, G=2.3023
   mass flow per width=6.5191e-10 g/(cm s)
delta=1.072: p=756.90 dyn/cm^2, H/delta=0.0093 cm, G=1.5381
   mass flow per width=4.3553e-10 g/(cm s)
delta=10.000: p=7063.06 dyn/cm^2, H/delta=0.0010 cm, G=2.7686
   mass flow per width=7.8398e-10 g/(cm s)
pressure at the minimum=75.69 Pa
verified
```
